# Why energy-based line searches can fail for nudged elastic bands: a program that tests the result

```python
"""
Result under test: the nudged-elastic-band force
    F_i = -(1 - tau_i tau_i^T) grad V(R_i) + k (|R_next-R_i| - |R_i-R_prev|) tau_i
has a nonsymmetric Jacobian, hence is not the gradient of an objective function,
and energy-based line searches along F can reject steps that lead to the solution.
R_i: image position (nm), V: energy (eV), tau_i: unit tangent, k: spring constant.
Model: V = E s(x) + h (y - b s(x))^2 / 2, s = sin^2(pi x/a), a curved ion hop with
barrier E, hop length a, sideways bow b and transverse stiffness h.
Central tangent: along R_next - R_prev. Upwind tangent: along the uphill bond.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize

hop, barrier, bow, stiffness = 0.30, 1.5, 0.05, 900.0
spring, n_images, temperature = 300.0, 7, 1300.0
ion_mass_u, neighbour_yield = 58.69, 0.02
step = 5e-4                                  # nm^2/eV, fixed force step
ends = np.array([[0.0, 0.0], [hop, 0.0]])
middle = n_images // 2
rng = np.random.default_rng(4)


def energy(r):
    s = np.sin(np.pi * r[:, 0] / hop) ** 2
    return barrier * s + 0.5 * stiffness * (r[:, 1] - bow * s) ** 2


def gradient(r):
    s = np.sin(np.pi * r[:, 0] / hop) ** 2
    ds = np.pi / hop * np.sin(2 * np.pi * r[:, 0] / hop)
    off = r[:, 1] - bow * s
    return np.stack([(barrier - stiffness * off * bow) * ds, stiffness * off], axis=1)


def length(v):                               # valid for complex-step arguments
    return np.sqrt((v * v).sum(axis=1, keepdims=True))


def bonds(r, fixed):
    path = np.vstack([fixed[:1], r, fixed[1:]])
    return path[2:] - path[1:-1], path[1:-1] - path[:-2]


central = np.ones((n_images, 2))
upwind = np.array([[1.0, 0.0]] * middle + [[1.0, 1.0]] + [[0.0, 1.0]] * middle)


def tangent_vector(r, weights, fixed):
    ahead, behind = bonds(r, fixed)
    return weights[:, :1] * ahead + weights[:, 1:] * behind


def band_force(r, weights=central, grad=gradient, fixed=ends):
    ahead, behind = bonds(r, fixed)
    t = tangent_vector(r, weights, fixed)
    tau = t / length(t)
    g = grad(r)
    along = (g * tau).sum(axis=1, keepdims=True)
    return -g + tau * (along + spring * (length(ahead) - length(behind)))


def elastic_gradient(r):
    ahead, behind = bonds(r, ends)
    return gradient(r) - spring * (ahead - behind)


def elastic_energy(r):
    path = np.vstack([ends[:1], r, ends[1:]])
    return energy(r).sum() + 0.5 * spring * (np.diff(path, axis=0) ** 2).sum()


def jacobian(function, r):
    """Complex-step derivative, free of subtraction error."""
    columns = []
    for j in range(r.size):
        shifted = r.astype(complex).ravel()
        shifted[j] += 1e-30j
        columns.append(function(shifted.reshape(r.shape)).ravel().imag / 1e-30)
    return np.array(columns).T


def hessian(point):
    return jacobian(gradient, point[None, :])


def jacobian_formula(r, weights):
    """Derived block formula for the band-force Jacobian."""
    ahead, behind = bonds(r, ends)
    t, g = tangent_vector(r, weights, ends), gradient(r)
    result = np.zeros((n_images, 2, n_images, 2))
    for i in range(n_images):
        size = np.linalg.norm(t[i])
        tau = t[i] / size
        proj = np.eye(2) - np.outer(tau, tau)
        la, lb = np.linalg.norm(ahead[i]), np.linalg.norm(behind[i])
        ua, ub = ahead[i] / la, behind[i] / lb
        turn = ((tau @ g[i] + spring * (la - lb)) * proj
                + np.outer(tau, proj @ g[i])) / size
        wa, wb = weights[i]
        result[i, :, i] = (-proj @ hessian(r[i]) + (wb - wa) * turn
                           - spring * np.outer(tau, ua + ub))
        if i + 1 < n_images:
            result[i, :, i + 1] = wa * turn + spring * np.outer(tau, ua)
        if i > 0:
            result[i, :, i - 1] = -wb * turn + spring * np.outer(tau, ub)
    return result.reshape(2 * n_images, 2 * n_images)


def asymmetry(matrix):
    return np.linalg.norm(matrix - matrix.T) / np.linalg.norm(matrix + matrix.T)


def converge(weights):
    x = np.linspace(0, hop, n_images + 2)[1:-1]
    r = np.stack([x, bow * np.sin(np.pi * x / hop) ** 2], axis=1)
    for _ in range(3000):
        r = r + step * band_force(r, weights)
    for _ in range(4):                       # Newton polish
        matrix = jacobian(lambda q: band_force(q, weights), r)
        r = r - np.linalg.solve(matrix, band_force(r, weights).ravel()).reshape(r.shape)
    assert np.abs(band_force(r, weights)).max() < 1e-9
    return r


# Gradient against the energy; Jacobian formula on an unconverged band
band, band_up = converge(central), converge(upwind)
rough = band + 0.003 * rng.standard_normal(band.shape)
de = jacobian(lambda q: energy(q).sum(keepdims=True), rough).ravel()
assert np.allclose(de, gradient(rough).ravel(), rtol=1e-10, atol=1e-10)
for w in (central, upwind):
    numeric = jacobian(lambda q: band_force(q, w), rough)
    assert np.allclose(numeric, jacobian_formula(rough, w), rtol=1e-8, atol=1e-7)

# Nonsymmetry at convergence; the plain elastic band is the symmetric control
jac = jacobian(band_force, band)
jac_up = jacobian(lambda q: band_force(q, upwind), band_up)
jac_plain = jacobian(lambda q: -elastic_gradient(q), band)
assert asymmetry(jac) > 0.01 and asymmetry(jac_up) > 0.01
assert asymmetry(jac_plain) < 1e-12
eig, eig_up = np.linalg.eigvals(jac), np.linalg.eigvals(jac_up)
assert eig.real.max() < 0 and eig_up.real.max() < 0

# One dimension per image: projection leaves springs only, and symmetry returns
line = np.linspace(0, 1, n_images + 2)[1:-1, None] ** 1.3
jac_1d = jacobian(lambda q: band_force(q, central, lambda z: 20 * np.sin(9 * z),
                                       np.array([[0.0], [1.0]])), line)
assert asymmetry(jac_1d) < 1e-12

# Straight channel on a uniform slope: drift term and complex eigenvalues
slope, gap = 12.0, 0.04
channel_ends = np.array([[0.0, 0.0], [gap * (n_images + 1), 0.0]])
straight = np.stack([gap * np.arange(1, n_images + 1), np.zeros(n_images)], axis=1)


def channel_gradient(r):
    return np.stack([-slope + 0 * r[:, 0], stiffness * r[:, 1]], axis=1)


jac_channel = jacobian(lambda q: band_force(q, central, channel_gradient,
                                            channel_ends), straight)
eig_channel = np.linalg.eigvals(jac_channel[1::2, 1::2])
modes = np.arange(1, n_images + 1)
predicted = slope / gap * np.cos(np.pi * modes / (n_images + 1))
assert np.allclose(np.sort(eig_channel.imag), np.sort(predicted), atol=1e-7)
assert np.allclose(eig_channel.real, -stiffness, atol=1e-7)


# Local curl = slope times curvature of the steepest-descent line through an image
def follow(start, distance, sign, **options):
    def direction(_, r):
        g = gradient(r[None, :])[0]
        return sign * g / np.linalg.norm(g)
    return solve_ivp(direction, (0, distance), start, method="DOP853",
                     rtol=1e-12, atol=1e-14, **options)


g_band = gradient(band)
curl = np.array([jac[2 * i + 1, 2 * i] - jac[2 * i, 2 * i + 1]
                 for i in range(n_images)])
curvature = np.zeros(n_images)
for i in range(n_images):
    if i != middle:                          # the slope vanishes at the saddle
        up = follow(band[i], 2e-4, 1).y[:, -1]
        down = follow(band[i], 2e-4, -1).y[:, -1]
        curvature[i] = np.linalg.norm(up - 2 * band[i] + down) / 2e-4 ** 2
slope_size = np.linalg.norm(g_band, axis=1)
assert np.allclose(np.abs(curl), slope_size * curvature,
                   atol=2e-3 * np.abs(curl).max())

# Band against the minimum-energy path descended from the saddle
descent = follow(np.array([hop / 2 - 1e-3, bow]), 0.14, -1,
                 max_step=1e-3, dense_output=True)
path_points = descent.sol(np.linspace(0, 0.14, 20001)).T
path_error = max(np.linalg.norm(path_points - p, axis=1).min() for p in band[:middle])
assert path_error < 3e-3

# Work done on one image around a closed circle, against the area integral of the curl
chosen, radius = int(np.argmax(np.abs(curl))), 0.005
ahead0, behind0 = bonds(band, ends)
next_image, prev_image = band[chosen] + ahead0[chosen], band[chosen] - behind0[chosen]
tau0 = (next_image - prev_image) / np.linalg.norm(next_image - prev_image)


def curl_formula(point):
    ua, ub = next_image - point, point - prev_image
    w = hessian(point) @ tau0 - spring * (ua / np.linalg.norm(ua)
                                         + ub / np.linalg.norm(ub))
    return tau0[1] * w[0] - tau0[0] * w[1]


loop_work = 0.0
for angle in 2 * np.pi * np.arange(64) / 64:
    moved = band.copy()
    moved[chosen] += radius * np.array([np.cos(angle), np.sin(angle)])
    tangent = radius * np.array([-np.sin(angle), np.cos(angle)])
    loop_work += band_force(moved)[chosen] @ tangent * 2 * np.pi / 64
nodes, node_weights = np.polynomial.legendre.leggauss(10)
area_work = 0.0
for node, weight in zip(nodes, node_weights):
    rho = 0.5 * radius * (node + 1)
    for angle in 2 * np.pi * np.arange(32) / 32:
        point = band[chosen] + rho * np.array([np.cos(angle), np.sin(angle)])
        area_work += 0.5 * radius * weight * rho * 2 * np.pi / 32 * curl_formula(point)
assert abs(loop_work - area_work) < 1e-7 * abs(area_work) + 1e-12
assert abs(loop_work) > 1e-4

# Slope of the summed energy along the band force, on the unconverged band
force = band_force(rough)
direct = energy(rough + 1e-30j * force).sum().imag / 1e-30
t = tangent_vector(rough, central, ends)
tau = t / length(t)
g = gradient(rough)
along = (g * tau).sum(axis=1, keepdims=True)
ahead, behind = bonds(rough, ends)
relax_term = -((g - along * tau) ** 2).sum()
spacing_term = spring * ((length(ahead) - length(behind)) * along).sum()
assert np.isclose(direct, relax_term + spacing_term, rtol=1e-9, atol=1e-9)

# Small random errors: how often does the merit rise along the band force?
merit_gradients = (gradient, elastic_gradient)
rises, opposite = np.zeros(2), np.zeros(2)
trials = 1000
for _ in range(trials):
    error = 1e-6 * rng.standard_normal(band.shape)
    for m, merit_gradient in enumerate(merit_gradients):
        plus = (merit_gradient(band + error) * band_force(band + error)).sum()
        minus = (merit_gradient(band - error) * band_force(band - error)).sum()
        rises[m] += plus > 0
        opposite[m] += plus * minus < 0
assert np.all(np.abs(rises / trials - 0.5) < 0.1)
assert np.all(opposite / trials > 0.98)

# Images slid downhill: all backtracked energy tests fail, fixed force steps converge
slid = band - 0.002 * g_band / slope_size.max()
slid_force = band_force(slid)
merits = (lambda q: energy(q).sum(), elastic_energy)
accepted = [sum(merit(slid + step * 0.5 ** j * slid_force) <= merit(slid)
                for j in range(20)) for merit in merits]
assert accepted == [0, 0]
first_rise = [merit(slid + step * slid_force) - merit(slid) for merit in merits]
moving, count = slid.copy(), 0
while np.abs(band_force(moving)).max() > 1e-7 and count < 5000:
    moving = moving + step * band_force(moving)
    count += 1
assert count < 5000 and np.allclose(moving, band, atol=1e-7)

# Where the elastic-band objective itself leads
start = (band + 1e-3 * rng.standard_normal(band.shape)).ravel()
found = minimize(lambda q: elastic_energy(q.reshape(-1, 2)), start,
                 jac=lambda q: elastic_gradient(q.reshape(-1, 2)).ravel(),
                 method="BFGS", options={"gtol": 1e-7, "maxiter": 5000})
wrong = found.x.reshape(-1, 2)
assert np.abs(elastic_gradient(wrong)).max() < 1e-4
assert np.linalg.eigvalsh(jacobian(elastic_gradient, wrong)).min() > 0
shift = np.linalg.norm(wrong - band, axis=1).max()
assert np.linalg.norm(wrong - band) > 0.01

# Saddle check and sizes of neglected effects
saddle_hessian = hessian(np.array([hop / 2, bow]))
assert np.linalg.eigvalsh(saddle_hessian)[0] < 0 < np.linalg.eigvalsh(saddle_hessian)[1]
assert abs(energy(band)[middle] - barrier) < 1e-8
mass = ion_mass_u * const.atomic_mass
to_si = const.e / 1e-18                       # eV/nm^2 to N/m
omega_top = np.sqrt(-saddle_hessian[0, 0] * to_si / mass)
omega_well = np.sqrt(hessian(ends[0])[0, 0] * to_si / mass)
thermal = const.k * temperature / const.e
crossover = const.hbar * omega_top / (2 * np.pi * const.k)
wigner = 1 + (const.hbar * omega_top / (const.k * temperature)) ** 2 / 24
yield_energy = 0.5 * stiffness * neighbour_yield ** 2

print(f"hop {hop:.2f} nm, barrier {barrier:.2f} eV, bow {bow:.2f} nm")
print(f"transverse stiffness {stiffness:.0f}, spring {spring:.0f} eV/nm^2")
print(f"moving images {n_images}, force step {step:.1e} nm^2/eV")
print("image: x (nm), y (nm), V (eV), slope (eV/nm), curl (eV/nm^2)")
for i in range(n_images):
    print(f"{i + 1}: {band[i, 0]:.4f} {band[i, 1]:.4f} {energy(band)[i]:.4f} "
          f"{slope_size[i]:.3f} {curl[i]:.2f}")
print(f"largest distance of images 1-3 from descent path {path_error:.5f} nm")
print(f"image with largest curl {chosen + 1}, "
      f"line curvature there {curvature[chosen]:.3f} 1/nm")
print(f"loop radius {radius:.3f} nm, loop work {1e3 * loop_work:.3f} meV")
print(f"area integral of curl {1e3 * area_work:.3f} meV")
print("asymmetry = norm(J-J^T)/norm(J+J^T), dimensionless:")
print(f"  central {asymmetry(jac):.4f}, upwind {asymmetry(jac_up):.4f}")
print(f"  plain elastic band {asymmetry(jac_plain):.1e}, one dimension {asymmetry(jac_1d):.1e}")
for name, values, matrix in (("central", eig, jac), ("upwind", eig_up, jac_up)):
    print(f"{name}: largest real part {values.real.max():.2f}, "
          f"imaginary part {np.abs(values.imag).max():.2f} eV/nm^2")
    print(f"  top eigenvalue of symmetric part "
          f"{np.linalg.eigvalsh((matrix + matrix.T) / 2).max():.2f} eV/nm^2")
print(f"straight channel: slope {slope:.1f} eV/nm, spacing {gap:.3f} nm")
print(f"  largest imaginary part {eig_channel.imag.max():.2f} eV/nm^2")
print(f"unconverged band: relaxation term {relax_term:.2f} eV^2/nm^2")
print(f"  spacing term {spacing_term:.2f}, sum {direct:.2f} eV^2/nm^2")
print(f"random small errors tried {trials}")
print(f"  fraction rejected: summed energy {rises[0] / trials:.3f}, "
      f"elastic energy {rises[1] / trials:.3f}")
print("slid band: largest slide 0.002 nm, 20 step lengths tried")
print(f"  accepted: summed energy {accepted[0]}, elastic energy {accepted[1]}")
print(f"  rise at full step: {1e3 * first_rise[0]:.4f} meV, {1e3 * first_rise[1]:.4f} meV")
print(f"  fixed force steps to convergence {count}")
print(f"elastic-energy minimum: highest image {energy(wrong).max():.4f} eV")
print(f"  largest image displacement from converged band {shift:.4f} nm")
print(f"temperature {temperature:.0f} K, thermal energy {thermal:.4f} eV")
print(f"ion mass {ion_mass_u:.2f} u, tunnelling crossover {crossover:.1f} K")
print(f"Wigner rate factor {wigner:.5f}")
print(f"zero-point energy along hop in well {500 * const.hbar * omega_well / const.e:.2f} meV")
print(f"thermal channel width {np.sqrt(thermal / stiffness):.4f} nm")
print(f"neighbour yield {neighbour_yield:.2f} nm, energy scale {yield_energy:.3f} eV")
print(f"  rate factor for that energy {np.exp(yield_energy / thermal):.2f}")
print("no test failed")
```

Running it gives:

```
hop 0.30 nm, barrier 1.50 eV, bow 0.05 nm
transverse stiffness 900, spring 300 eV/nm^2
moving images 7, force step 5.0e-04 nm^2/eV
image: x (nm), y (nm), V (eV), slope (eV/nm), curl (eV/nm^2)
1: 0.0380 0.0120 0.2344 10.519 33.36
2: 0.0733 0.0305 0.7418 13.931 67.72
3: 0.1105 0.0449 1.2613 10.871 73.65
4: 0.1500 0.0500 1.5000 0.000 -0.00
5: 0.1895 0.0449 1.2613 10.871 -73.65
6: 0.2267 0.0305 0.7418 13.931 -67.72
7: 0.2620 0.0120 0.2344 10.519 -33.36
largest distance of images 1-3 from descent path 0.00066 nm
image with largest curl 3, line curvature there 6.775 1/nm
loop radius 0.005 nm, loop work 5.752 meV
area integral of curl 5.752 meV
asymmetry = norm(J-J^T)/norm(J+J^T), dimensionless:
  central 0.1408, upwind 0.1527
  plain elastic band 2.7e-17, one dimension 0.0e+00
central: largest real part -45.40, imaginary part 204.39 eV/nm^2
  top eigenvalue of symmetric part -45.24 eV/nm^2
upwind: largest real part -45.51, imaginary part 52.52 eV/nm^2
  top eigenvalue of symmetric part -43.18 eV/nm^2
straight channel: slope 12.0 eV/nm, spacing 0.040 nm
  largest imaginary part 277.16 eV/nm^2
unconverged band: relaxation term -37.66 eV^2/nm^2
  spacing term -4.73, sum -42.39 eV^2/nm^2
random small errors tried 1000
  fraction rejected: summed energy 0.504, elastic energy 0.500
slid band: largest slide 0.002 nm, 20 step lengths tried
  accepted: summed energy 0, elastic energy 0
  rise at full step: 10.7049 meV, 10.1985 meV
  fixed force steps to convergence 165
elastic-energy minimum: highest image 1.0563 eV
  largest image displacement from converged band 0.0808 nm
temperature 1300 K, thermal energy 0.1120 eV
ion mass 58.69 u, tunnelling crossover 28.3 K
Wigner rate factor 1.00078
zero-point energy along hop in well 7.65 meV
thermal channel width 0.0112 nm
neighbour yield 0.02 nm, energy scale 0.180 eV
  rate factor for that energy 4.99
no test failed
```
